# Ballistic conductance anisotropy of a black phosphorus channel with one elliptical valley: verification in Python

```python
"""Ballistic conductance anisotropy of one elliptical valley in two dimensions.

Result under test (zero temperature, sheet density n, spin degeneracy 2):
    G_a / W = (2 e^2/h) (1/pi) sqrt(2 pi n) (m_b/m_a)^(1/4)
    G_light / G_heavy = sqrt(m_heavy / m_light)
a: transport axis, b: transverse axis, W: channel width, m: masses in units
of the free-electron mass. Energies are in eV and lengths in nm unless a name
says otherwise. HB2 is hbar^2 / (free-electron mass) in eV nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18
G0 = 2 * sc.e**2 / sc.h                      # siemens, both spins
M_LIGHT, M_HEAVY = 0.15, 1.2
n_cm2 = 1e13
n = n_cm2 * 1e-14                            # nm^-2
ratio_formula = np.sqrt(M_HEAVY / M_LIGHT)

# Closed formulas
e_fermi = np.pi * HB2 * n / np.sqrt(M_LIGHT * M_HEAVY)
k_light = np.sqrt(2 * M_LIGHT * e_fermi / HB2)
k_heavy = np.sqrt(2 * M_HEAVY * e_fermi / HB2)


def conductance_formula(m_along, m_across):
    """Conductance per width in S/um."""
    k_across = np.sqrt(2 * np.pi * n) * (m_across / m_along)**0.25
    return G0 * k_across / np.pi * 1e3


g_light = conductance_formula(M_LIGHT, M_HEAVY)
g_heavy = conductance_formula(M_HEAVY, M_LIGHT)

# Independent road: integrate over the occupied right-moving states
nodes_t, weights_t = np.polynomial.legendre.leggauss(200)
nodes_r, weights_r = np.polynomial.legendre.leggauss(8)


def right_moving_moment(power, m_along, m_across, mu):
    """2 * integral of (hbar v)^power d2k/(2 pi)^2 over v > 0, E < mu."""
    theta = 0.5 * np.pi * nodes_t
    inverse_mass = np.cos(theta)**2 / m_along + np.sin(theta)**2 / m_across
    k_max = np.sqrt(2 * mu / (HB2 * inverse_mass))
    k = 0.5 * k_max[:, None] * (nodes_r[None, :] + 1)
    hbar_v = HB2 * k * np.cos(theta)[:, None] / m_along
    radial = (k * hbar_v**power) @ weights_r * 0.5 * k_max
    return 2 * np.sum(weights_t * radial) * 0.5 * np.pi / (4 * np.pi**2)


def energy_derivative(power, m_along, m_across):
    step = 1e-3 * e_fermi
    upper = right_moving_moment(power, m_along, m_across, e_fermi + step)
    lower = right_moving_moment(power, m_along, m_across, e_fermi - step)
    return (upper - lower) / (2 * step)


counted_density = 2 * right_moving_moment(0, M_LIGHT, M_HEAVY, e_fermi)
assert abs(counted_density / n - 1) < 1e-8

g_counted = []
drude_counted = []
for m_a, m_b in ((M_LIGHT, M_HEAVY), (M_HEAVY, M_LIGHT)):
    g_num = sc.e**2 / sc.hbar * energy_derivative(1, m_a, m_b) * 1e3
    assert abs(g_num / conductance_formula(m_a, m_b) - 1) < 1e-5
    g_counted.append(g_num)
    # constant relaxation time: integral of v^2 delta(E-E_F) equals n/m
    v2_num = 2 * energy_derivative(2, m_a, m_b)
    assert abs(v2_num / (HB2 * n / m_a) - 1) < 1e-5
    drude_counted.append(v2_num)
ratio_counted = g_counted[0] / g_counted[1]
ratio_diffusive = drude_counted[0] / drude_counted[1]
assert abs(ratio_counted / ratio_formula - 1) < 1e-5

# Room temperature at the same density, by quadrature in the k plane
temperature = 300.0
kt = sc.k * temperature / sc.e
mu_300 = kt * np.log(np.expm1(e_fermi / kt))


def thermal_sums(m_along, m_across):
    """Density in nm^-2 and conductance per width in S/um at 300 K."""
    e_top = e_fermi + 32 * kt
    ka_max = np.sqrt(2 * m_along * e_top / HB2)
    kb_max = np.sqrt(2 * m_across * e_top / HB2)
    ka = 0.5 * ka_max * (nodes_t + 1)[:, None]
    kb = 0.5 * kb_max * (nodes_t + 1)[None, :]
    area = np.outer(weights_t, weights_t) * 0.25 * ka_max * kb_max
    energy = 0.5 * HB2 * (ka**2 / m_along + kb**2 / m_across)
    x = (energy - mu_300) / kt
    occupation = 1 / (np.exp(x) + 1)
    minus_slope = 1 / (4 * kt * np.cosh(0.5 * x)**2)
    density = 2 * 4 * np.sum(area * occupation) / (4 * np.pi**2)
    flux = 2 * 2 * np.sum(area * HB2 * ka / m_along * minus_slope)
    return density, sc.e**2 / sc.hbar * flux / (4 * np.pi**2) * 1e3


n_300, g_light_300 = thermal_sums(M_LIGHT, M_HEAVY)
_, g_heavy_300 = thermal_sums(M_HEAVY, M_LIGHT)
assert abs(n_300 / n - 1) < 1e-6
assert abs(g_light_300 / g_heavy_300 / ratio_formula - 1) < 1e-6


# Hard-wall ribbon filled to the same sheet density
def ribbon_modes(width, m_along, m_across):
    j = np.arange(1, int(4 * k_heavy * width / np.pi) + 10)
    bottoms = 0.5 * HB2 * (j * np.pi / width)**2 / m_across

    def excess(mu):
        kinetic = np.clip(mu - bottoms, 0, None)
        k_along = np.sqrt(2 * m_along * kinetic / HB2)
        return 2 / np.pi * np.sum(k_along) - n * width

    mu = brentq(excess, 0.0, 5 * e_fermi, xtol=1e-14)
    return int(np.sum(bottoms < mu))


wide = 2000.0
wide_light = ribbon_modes(wide, M_LIGHT, M_HEAVY)
wide_heavy = ribbon_modes(wide, M_HEAVY, M_LIGHT)
# tolerance: integer steps and edge depletion, both of order 1/modes
assert abs(wide_light / wide_heavy / ratio_formula - 1) < 0.01
assert abs(wide_light / (k_heavy * wide / np.pi) - 1) < 0.01
narrow = 50.0
narrow_light = ribbon_modes(narrow, M_LIGHT, M_HEAVY)
narrow_heavy = ribbon_modes(narrow, M_HEAVY, M_LIGHT)

# Nonparabolic light axis: two-band dispersion, parabolic heavy axis
gap = 1.0


def two_band_energy(k):
    return -gap / 2 + np.sqrt(gap**2 / 4 + gap * HB2 * k**2 / (2 * M_LIGHT))


def two_band_density(mu):
    k_end = np.sqrt(2 * M_HEAVY * mu / HB2)

    def half_width(angle):
        rest = mu * np.cos(angle)**2
        k_l = np.sqrt(2 * M_LIGHT * rest * (1 + rest / gap) / HB2)
        return k_l * k_end * np.cos(angle)

    return 2 * 4 * quad(half_width, 0, np.pi / 2)[0] / (4 * np.pi**2)


mu_np = brentq(lambda mu: two_band_density(mu) - n, 1e-4, 2 * e_fermi)
k_light_np = brentq(lambda k: two_band_energy(k) - mu_np, 0, 5 * k_light)
ratio_np = np.sqrt(2 * M_HEAVY * mu_np / HB2) / k_light_np
assert abs(ratio_np * np.sqrt(1 + mu_np / gap) / ratio_formula - 1) < 1e-8

# Scattering and extra contact resistance, in ohm um
length = 10.0
mobility_light = 300.0                       # cm^2/Vs
mobility_heavy = mobility_light * M_LIGHT / M_HEAVY
tau_fs = mobility_light * 1e-4 * M_LIGHT * sc.m_e / sc.e * 1e15
sheet_light = n_cm2 * sc.e * mobility_light
sheet_heavy = n_cm2 * sc.e * mobility_heavy
r_light, r_heavy = 1 / g_light, 1 / g_heavy
d_light = length * 1e-3 / sheet_light
d_heavy = length * 1e-3 / sheet_heavy
r_contact = 200.0
ratio_scatter = (r_heavy + d_heavy) / (r_light + d_light)
ratio_contact = (r_heavy + r_contact) / (r_light + r_contact)
ratio_both = (r_heavy + d_heavy + r_contact) / (r_light + d_light + r_contact)

# Second confinement subband and off-state tunnelling
thickness, m_out = 2.0, 0.3
subband_gap = 3 * np.pi**2 * HB2 / (2 * m_out * thickness**2)
barrier = 0.3
tunnel_light = np.exp(-2 * length * np.sqrt(2 * M_LIGHT * barrier / HB2))
tunnel_heavy = np.exp(-2 * length * np.sqrt(2 * M_HEAVY * barrier / HB2))
thermal_factor = np.exp(-barrier / kt)

print(f"light, heavy mass (m_e): {M_LIGHT}, {M_HEAVY}")
print(f"sheet density (cm^-2): {n_cm2:.1e}")
print(f"Fermi energy (meV): {e_fermi * 1e3:.2f}")
print(f"semi-axis along light axis (1/nm): {k_light:.4f}")
print(f"semi-axis along heavy axis (1/nm): {k_heavy:.4f}")
print(f"modes per um, light transport: {k_heavy / np.pi * 1e3:.1f}")
print(f"modes per um, heavy transport: {k_light / np.pi * 1e3:.1f}")
print(f"conductance quantum 2e^2/h (uS): {G0 * 1e6:.3f}")
print(f"G/W light (mS/um): {g_light * 1e3:.2f}")
print(f"G/W heavy (mS/um): {g_heavy * 1e3:.2f}")
print(f"ballistic R*W light (ohm um): {r_light:.2f}")
print(f"ballistic R*W heavy (ohm um): {r_heavy:.2f}")
print(f"ballistic ratio, formula: {ratio_formula:.5f}")
print(f"ballistic ratio, state counting: {ratio_counted:.5f}")
print(f"diffusive ratio, common tau: {ratio_diffusive:.4f}")
print(f"temperature (K), kT (meV): {temperature:.0f}, {kt * 1e3:.2f}")
print(f"chemical potential at 300 K (meV): {mu_300 * 1e3:.2f}")
print(f"G/W light at 300 K (mS/um): {g_light_300 * 1e3:.2f}")
print(f"G/W heavy at 300 K (mS/um): {g_heavy_300 * 1e3:.2f}")
print(f"ratio at 300 K: {g_light_300 / g_heavy_300:.5f}")
print(f"modes in {wide:.0f} nm ribbon: {wide_light}, {wide_heavy}")
print(f"ratio in {wide:.0f} nm ribbon: {wide_light / wide_heavy:.3f}")
print(f"modes in {narrow:.0f} nm ribbon: {narrow_light}, {narrow_heavy}")
print(f"ratio in {narrow:.0f} nm ribbon: {narrow_light / narrow_heavy:.3f}")
print(f"two-band gap (eV): {gap:.1f}")
print(f"two-band Fermi energy (meV): {mu_np * 1e3:.2f}")
print(f"two-band ratio: {ratio_np:.3f}")
print(f"channel length (nm): {length:.0f}")
print(f"mobility light, heavy (cm2/Vs): {mobility_light}, {mobility_heavy}")
print(f"relaxation time (fs): {tau_fs:.1f}")
print(f"diffusive R*W light (ohm um): {d_light:.2f}")
print(f"diffusive R*W heavy (ohm um): {d_heavy:.2f}")
print(f"ratio with scattering: {ratio_scatter:.2f}")
print(f"extra contact R*W, total (ohm um): {r_contact:.0f}")
print(f"ratio with extra contacts only: {ratio_contact:.2f}")
print(f"ratio with scattering and contacts: {ratio_both:.2f}")
print(f"film thickness (nm), out-of-plane mass: {thickness}, {m_out}")
print(f"second subband above first (eV): {subband_gap:.2f}")
print(f"off-state barrier (eV): {barrier}")
print(f"tunnelling factor light: {tunnel_light:.1e}")
print(f"tunnelling factor heavy: {tunnel_heavy:.1e}")
print(f"thermal factor at 300 K: {thermal_factor:.1e}")
print("all good")
```

Printed output:

```
light, heavy mass (m_e): 0.15, 1.2
sheet density (cm^-2): 1.0e+13
Fermi energy (meV): 56.42
semi-axis along light axis (1/nm): 0.4713
semi-axis along heavy axis (1/nm): 1.3331
modes per um, light transport: 424.3
modes per um, heavy transport: 150.0
conductance quantum 2e^2/h (uS): 77.481
G/W light (mS/um): 32.88
G/W heavy (mS/um): 11.62
ballistic R*W light (ohm um): 30.42
ballistic R*W heavy (ohm um): 86.03
ballistic ratio, formula: 2.82843
ballistic ratio, state counting: 2.82843
diffusive ratio, common tau: 8.0000
temperature (K), kT (meV): 300, 25.85
chemical potential at 300 K (meV): 53.33
G/W light at 300 K (mS/um): 29.40
G/W heavy at 300 K (mS/um): 10.39
ratio at 300 K: 2.82843
modes in 2000 nm ribbon: 849, 300
ratio in 2000 nm ribbon: 2.830
modes in 50 nm ribbon: 21, 7
ratio in 50 nm ribbon: 3.000
two-band gap (eV): 1.0
two-band Fermi energy (meV): 55.29
two-band ratio: 2.753
channel length (nm): 10
mobility light, heavy (cm2/Vs): 300.0, 37.5
relaxation time (fs): 25.6
diffusive R*W light (ohm um): 20.81
diffusive R*W heavy (ohm um): 166.44
ratio with scattering: 4.93
extra contact R*W, total (ohm um): 200
ratio with extra contacts only: 1.24
ratio with scattering and contacts: 1.80
film thickness (nm), out-of-plane mass: 2.0, 0.3
second subband above first (eV): 0.94
off-state barrier (eV): 0.3
tunnelling factor light: 3.6e-10
tunnelling factor heavy: 2.0e-27
thermal factor at 300 K: 9.1e-06
all good
```
